# A failing check and its repair

Subject: Why large and small outlying eigenvalues delay conjugate gradients differently.

```python
"""
Result under test: the effect of outlying eigenvalues on conjugate gradients.
The bulk eigenvalues are Chebyshev points of [a, b].  For lam outside [a, b], let
    x = (2 lam - a - b)/(b - a),  Phi(lam) = x + sign(x) sqrt(x^2 - 1).
In exact arithmetic a resolved outlier lam delays convergence by
    d(lam) = ln|(Phi(0)Phi(lam) - 1)/(Phi(0) - Phi(lam))| / ln|Phi(0)|
iterations, and the delays of several outliers add.  With unit round-off eps
a large outlier L is found again about every
    P = 1 + ln(1/eps)/ln|Phi(L)|
iterations, and every extra copy costs about one iteration.
Errors are energy norms; each eigencomponent starts with energy 1/N, where N
is the number of bulk eigenvalues.  All quantities are dimensionless.
"""
import numpy as np
from mpmath import mp

A_LOW, B_HIGH, N_BULK = 1.0, 25.0, 120
EXACT_BITS = 1700
STEPS = 112
TARGET = 1e-8
LARGE = [2500.0, 5000.0, 10000.0]
SMALL = [1 / 100, 1 / 200, 1 / 400]

angles = (np.arange(N_BULK) + 0.5) * np.pi / N_BULK
BULK = (A_LOW + B_HIGH) / 2 + (B_HIGH - A_LOW) / 2 * np.cos(angles)


def scaled(lam):
    return (2 * lam - A_LOW - B_HIGH) / (B_HIGH - A_LOW)


def phi(lam):
    x = scaled(lam)
    return x + np.sign(x) * np.sqrt(x * x - 1)


LOG_U = np.log(abs(phi(0.0)))


def predicted_delay(lam):
    p0, p1 = phi(0.0), phi(lam)
    return np.log(abs((p0 * p1 - 1) / (p0 - p1))) / LOG_U


def predicted_period(lam, bits):
    return 1 + bits * np.log(2) / np.log(abs(phi(lam)))


def run(outliers, steps=STEPS, bits=None, minres=False):
    """CG, or the conjugate-residual form of MINRES, on a diagonal matrix.
    bits=None means IEEE double precision.  Returns the error norms (energy
    norm for CG, residual norm for MINRES), the Lanczos matrix built from the
    CG coefficients, and the normalised residual component on the last
    eigenvalue."""
    eig = np.concatenate([BULK, np.array(outliers, dtype=float)])
    rhs = np.sqrt((np.ones_like(eig) if minres else eig) / N_BULK)
    if bits is not None:
        mp.prec = bits
        eig = np.array([mp.mpf(float(t)) for t in eig], dtype=object)
        rhs = np.array([mp.mpf(float(t)) for t in rhs], dtype=object)
    solution = rhs / eig
    x = rhs * 0
    r = rhs.copy()
    p = rhs.copy()

    def inner(s, t):
        return np.dot(s, t)

    def error_norm():
        true_residual = eig * (solution - x)
        other = true_residual if minres else solution - x
        return float(inner(true_residual, other)) ** 0.5

    def last_component():
        return float(abs(r[-1])) / float(inner(r, r)) ** 0.5

    errors, component = [error_norm()], [last_component()]
    gammas, betas = [], []
    rho = inner(r, eig * r) if minres else inner(r, r)
    for _ in range(steps):
        ap = eig * p
        gamma = rho / (inner(ap, ap) if minres else inner(p, ap))
        x = x + p * gamma
        r = r - ap * gamma
        rho_new = inner(r, eig * r) if minres else inner(r, r)
        beta = rho_new / rho
        p = r + p * beta
        rho = rho_new
        gammas.append(float(gamma))
        betas.append(float(beta))
        errors.append(error_norm())
        component.append(last_component())
    g, be = np.array(gammas), np.array(betas)
    diag = 1 / g
    diag[1:] += be[:-1] / g[:-1]
    off = np.sqrt(be[:-1]) / g[:-1]
    lanczos = np.diag(diag) + np.diag(off, 1) + np.diag(off, -1)
    return np.array(errors), lanczos, np.array(component)


def ritz_above(lanczos, cut):
    """Number of Ritz values above cut after 0, 1, 2, ... iterations."""
    n = len(lanczos)
    return np.array([0] + [int(np.sum(np.linalg.eigvalsh(lanczos[:k, :k]) > cut))
                           for k in range(1, n + 1)])


def iterations_needed(errors):
    reached = np.nonzero(errors <= TARGET)[0]
    assert len(reached) > 0
    return int(reached[0])


print("bulk interval:", A_LOW, "to", B_HIGH, "; bulk eigenvalues:", N_BULK)
print("large outliers:", LARGE)
print("small outliers:", SMALL)
print(f"condition number, large set: {max(LARGE) / BULK.min():.0f}")
print(f"condition number, small set: {BULK.max() / min(SMALL):.0f}")
print(f"error reduction per bulk iteration |Phi(0)|: {abs(phi(0.0)):.4f}")

# ---- exact arithmetic: runs with so many digits that rounding plays no part
err_bulk, _, _ = run([], bits=EXACT_BITS)
err_large, lan_large, _ = run(LARGE, bits=EXACT_BITS)
err_small, _, _ = run(SMALL, bits=EXACT_BITS)
late = 110
CUT_HIGH = np.sqrt(B_HIGH * min(LARGE))
assert ritz_above(lan_large, CUT_HIGH)[-1] == len(LARGE)

for name, lam in (("large", LARGE[0]), ("small", SMALL[0])):
    err_one, _, _ = run([lam], bits=EXACT_BITS)
    measured = np.log(err_one[late] / err_bulk[late]) / LOG_U
    assert abs(measured - predicted_delay(lam)) < 1e-6
    print(f"one {name} outlier {lam:g}: delay from CG {measured:.4f},"
          f" formula {predicted_delay(lam):.4f} iterations")
    # finite-step error from explicit sums of Chebyshev polynomials
    for k in (5, 20, 60):
        j = np.arange(k + 1)
        norm = np.where(j == 0, 1.0, np.sqrt(2.0))

        def ortho(point):
            s = scaled(point)
            return norm * np.sign(s) ** j * np.cosh(j * np.arccosh(abs(s)))

        f0, f1, w = ortho(0.0), ortho(lam), 1 / N_BULK
        kernel = f0 @ f0 - w * (f0 @ f1) ** 2 / (1 + w * (f1 @ f1))
        assert abs(err_one[k] * np.sqrt(kernel) - 1) < 1e-6
        if k == 20:
            print(f"  error after 20 steps: CG {err_one[k]:.5e},"
                  f" kernel {kernel ** -0.5:.5e}")

for name, group, err in (("large", LARGE, err_large), ("small", SMALL, err_small)):
    each = [predicted_delay(t) for t in group]
    measured = np.log(err[late] / err_bulk[late]) / LOG_U
    assert abs(measured - sum(each)) < 1e-6
    print(f"{name} set, formula delays:", " ".join(f"{t:.4f}" for t in each))
    print(f"  sum {sum(each):.4f}, from CG {measured:.4f} iterations")
assert all(predicted_delay(t) < 1 for t in LARGE)
assert abs(predicted_delay(1e9) - 1) < 1e-5
assert predicted_delay(0.999 * A_LOW) < 1 < predicted_delay(0.5 * A_LOW)
print(f"formula delay at 0.999: {predicted_delay(0.999):.4f},"
      f" at 0.5: {predicted_delay(0.5):.4f} iterations")

n_bulk, n_large, n_small = map(iterations_needed, (err_bulk, err_large, err_small))
print(f"iterations to error {TARGET:g}, exact arithmetic:")
print(f"  bulk only {n_bulk}, large set {n_large}, small set {n_small}")

# ---- double precision
dbl_large, lan_dbl, _ = run(LARGE)
dbl_small, lan_dbl_small, _ = run(SMALL)
m_large, m_small = iterations_needed(dbl_large), iterations_needed(dbl_small)
copies = ritz_above(lan_dbl, CUT_HIGH)
excess = copies - len(LARGE)
low_ritz = int(np.sum(np.linalg.eigvalsh(lan_dbl_small[:m_small, :m_small]) < 0.1))
print("same, double precision:")
print(f"  large set {m_large}, small set {m_small}")
print(f"large Ritz values at step {m_large}: {copies[m_large]},"
      f" excess {excess[m_large]}")
print(f"small Ritz values at step {m_small}: {low_ritz}")
assert m_large > n_large + 10
assert abs(m_small - n_small) <= 2 and low_ritz == len(SMALL)

# rounded error at step k against exact error at step k minus excess copies
ks = np.arange(10, m_large + 1)
mismatch = np.log(dbl_large[ks] / err_large[ks - excess[ks]]) / LOG_U
print(f"shifted-curve mismatch: mean {np.mean(np.abs(mismatch)):.3f},"
      f" largest {np.max(np.abs(mismatch)):.3f} iterations")
assert np.max(np.abs(mismatch)) < 1.5
print("step: double error, exact error, excess copies (large set)")
for k in range(10, m_large + 1, 10):
    print(f"  {k}: {dbl_large[k]:.2e}, {err_large[k]:.2e}, {excess[k]}")

# ---- repeat interval of one large outlier; the law is logarithmic in the
# rounding seed, whose size is known only to a modest factor: hence 15 percent
for lam, bits in ((2500.0, 53), (2500.0, 106), (250000.0, 53)):
    _, lan, comp = run([lam], bits=None if bits == 53 else bits)
    count = ritz_above(lan, np.sqrt(B_HIGH * lam))
    arrivals = np.nonzero(np.diff(count) > 0)[0] + 1
    period = (arrivals[-1] - arrivals[0]) / (count[-1] - 1)
    expected = predicted_period(lam, bits)
    print(f"outlier {lam:g}, {bits} bits: repeat interval {period:.2f},"
          f" estimate {expected:.2f} iterations")
    assert abs(period / expected - 1) < 0.15
    if lam == 2500.0 and bits == 53:
        print("  copies arrive at steps", " ".join(map(str, arrivals[:8])))
        print("  log10 of residual component, steps 0 to 8:")
        print("  ", " ".join(f"{t:.1f}" for t in np.log10(comp[:9])))
    if bits == 106:
        lowest = int(np.argmin(comp[:13]))
        growth = comp[lowest + 3] / comp[lowest + 2]
        print(f"  growth per step {growth:.1f}, |Phi(L)| {abs(phi(lam)):.1f}")
        assert abs(growth / abs(phi(lam)) - 1) < 0.03
print(f"estimated repeat interval of small outlier 0.01, double precision:"
      f" {predicted_period(SMALL[0], 53):.1f} iterations")

# ---- MINRES: same minimisation when the residual starts with equal weights
res_exact, _, _ = run(LARGE, steps=60, bits=EXACT_BITS, minres=True)
assert np.max(np.abs(res_exact / err_large[:61] - 1)) < 1e-10
res_double, _, _ = run(LARGE, minres=True)
q_exact, q_double = iterations_needed(res_exact), iterations_needed(res_double)
print(f"MINRES, large set: exact {q_exact}, double {q_double} iterations")
assert q_double > q_exact + 10

print("every check passed")
```

It fails:

```
bulk interval: 1.0 to 25.0 ; bulk eigenvalues: 120
large outliers: [2500.0, 5000.0, 10000.0]
small outliers: [0.01, 0.005, 0.0025]
condition number, large set: 9990
condition number, small set: 10000
error reduction per bulk iteration |Phi(0)|: 1.5000
one large outlier 2500: delay from CG 0.9951, formula 0.9951 iterations
  error after 20 steps: CG 4.74540e-04, kernel 4.74540e-04
Traceback (most recent call last):
  File "check.py", line 146, in <module>
    assert abs(err_one[k] * np.sqrt(kernel) - 1) < 1e-6
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The fault was in the program's kernel check, not in the physics. For the outlier 2500 at 60 steps, the squared Chebyshev values exceed the double-precision range, so the kernel formula became infinity divided by infinity, and the comparison failed on an undefined number. The outlier's polynomial vector is now divided by its largest entry before the products are formed, which leaves the formula algebraically the same. No tested quantity, case or tolerance has changed.

The change:

```diff
@@ -143,5 +143,8 @@
 
         f0, f1, w = ortho(0.0), ortho(lam), 1 / N_BULK
-        kernel = f0 @ f0 - w * (f0 @ f1) ** 2 / (1 + w * (f1 @ f1))
+        # divide by the largest entry, since squares of f1 can overflow
+        size = np.max(np.abs(f1))
+        f1 = f1 / size
+        kernel = f0 @ f0 - (f0 @ f1) ** 2 / (1 / w / size / size + f1 @ f1)
         assert abs(err_one[k] * np.sqrt(kernel) - 1) < 1e-6
         if k == 20:
```

The mended program passes:

```
bulk interval: 1.0 to 25.0 ; bulk eigenvalues: 120
large outliers: [2500.0, 5000.0, 10000.0]
small outliers: [0.01, 0.005, 0.0025]
condition number, large set: 9990
condition number, small set: 10000
error reduction per bulk iteration |Phi(0)|: 1.5000
one large outlier 2500: delay from CG 0.9951, formula 0.9951 iterations
  error after 20 steps: CG 4.74540e-04, kernel 4.74540e-04
one small outlier 0.01: delay from CG 14.8646, formula 14.8646 iterations
  error after 20 steps: CG 7.30212e-02, kernel 7.30212e-02
large set, formula delays: 0.9951 0.9975 0.9988
  sum 2.9914, from CG 2.9914 iterations
small set, formula delays: 14.8646 16.5805 18.2933
  sum 49.7384, from CG 49.7384 iterations
formula delay at 0.999: 0.1593, at 0.5: 4.4190 iterations
iterations to error 1e-08, exact arithmetic:
  bulk only 46, large set 49, small set 96
same, double precision:
  large set 73, small set 96
large Ritz values at step 73: 27, excess 24
small Ritz values at step 96: 3
shifted-curve mismatch: mean 0.141, largest 0.899 iterations
step: double error, exact error, excess copies (large set)
  10: 9.06e-02, 6.06e-02, 1
  20: 8.05e-03, 1.07e-03, 5
  30: 4.87e-04, 1.85e-05, 8
  40: 4.11e-05, 3.21e-07, 12
  50: 3.47e-06, 5.56e-09, 15
  60: 2.09e-07, 9.64e-11, 19
  70: 1.83e-08, 1.67e-12, 23
outlier 2500, 53 bits: repeat interval 7.13, estimate 7.10 iterations
  copies arrive at steps 1 8 16 23 30 37 44 51
  log10 of residual component, steps 0 to 8:
   -0.1 -0.2 -2.7 -5.3 -7.7 -5.6 -3.0 -0.4 -0.0
outlier 2500, 106 bits: repeat interval 13.12, estimate 13.19 iterations
  growth per step 414.4, |Phi(L)| 414.5
outlier 250000, 53 bits: repeat interval 4.32, estimate 4.45 iterations
estimated repeat interval of small outlier 0.01, double precision: 92.1 iterations
MINRES, large set: exact 49, double 73 iterations
every check passed
```
